# Effective sheet resistance of a two-dimensional checkerboard channel: a program that tests the result

```python
# Result under test: an infinite checkerboard of square tiles with sheet
# resistances R_LOW and R_HIGH has effective sheet resistance
# sqrt(R_LOW*R_HIGH) at zero magnetic field.
# Method: bilinear finite elements for div(sigma grad V) = 0, where sigma is
# the sheet conductance (siemens) and V the electrochemical potential (volt).
# The periodic solver returns the tensor defined by <j> = sigma_eff <E>.
# Lengths in the solver are in units of the tile side.
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.constants import e, h, hbar, k, m_e, pi

R_LOW, R_HIGH = 100.0, 400.0
R_DUAL = np.sqrt(R_LOW * R_HIGH)


def graded(breaks, n):
    """n cells per interval, refined towards both ends of each interval."""
    s = np.linspace(0, 1, n + 1)
    g = s**3 / (s**3 + (1 - s)**3)
    parts = [a + (b - a) * g[:-1] for a, b in zip(breaks[:-1], breaks[1:])]
    return np.concatenate(parts + [[breaks[-1]]])


def assemble(x, y, sigma, periodic):
    nx, ny = sigma.shape
    i, j = [q.ravel() for q in np.meshgrid(np.arange(nx), np.arange(ny),
                                         indexing="ij")]
    corners = [(a, b) for a in (0, 1) for b in (0, 1)]
    if periodic:
        nodes = [((i + a) % nx) * ny + (j + b) % ny for a, b in corners]
        count = nx * ny
    else:
        nodes = [(i + a) * (ny + 1) + j + b for a, b in corners]
        count = (nx + 1) * (ny + 1)
    nodes = np.stack(nodes, axis=1)
    stiff = np.array([[1.0, -1.0], [-1.0, 1.0]])
    mass = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    ratio = (np.diff(y)[j] / np.diff(x)[i])[:, None, None]
    ke = sigma.ravel()[:, None, None] * (
        ratio * np.kron(stiff, mass) + np.kron(mass, stiff) / ratio)
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    matrix = coo_matrix((ke.ravel(), (rows, cols)), shape=(count, count)).tocsr()
    xc = np.stack([x[i + a] for a, b in corners], axis=1)
    yc = np.stack([y[j + b] for a, b in corners], axis=1)
    return nodes, ke, matrix, xc, yc


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))


def periodic_solve(x, y, sigma):
    """Effective conductance tensor, element potentials, element matrices."""
    nodes, ke, matrix, xc, yc = assemble(x, y, sigma, True)
    count = matrix.shape[0]
    load = np.stack([np.bincount(nodes.ravel(),
                     np.einsum("epq,eq->ep", ke, c).ravel(), minlength=count)
                     for c in (xc, yc)], axis=1)
    chi = np.zeros((count, 2))
    chi[1:] = factor(matrix[1:, 1:]).solve(-load[1:])
    pot = [xc + chi[nodes, 0], yc + chi[nodes, 1]]
    flux = [np.einsum("epq,eq->ep", ke, p) for p in pot]
    area = (x[-1] - x[0]) * (y[-1] - y[0])
    tensor = np.array([[np.sum(p * f) for f in flux] for p in pot]) / area
    return tensor, pot, ke


def tiled(table_r, n):
    """Periodic solution for a table of tile sheet resistances."""
    table_r = np.asarray(table_r, float)
    x = graded(np.arange(table_r.shape[0] + 1.0), n)
    y = graded(np.arange(table_r.shape[1] + 1.0), n)
    return periodic_solve(x, y, np.kron(1 / table_r, np.ones((n, n))))


def square_sample(tiles, r_corner, r_other, n=20):
    """Resistance of a tiles-by-tiles square, electrodes on two sides."""
    a, b = np.indices((tiles, tiles))
    table = np.where((a + b) % 2 == 0, r_corner, r_other)
    x = graded(np.arange(tiles + 1.0), n)
    matrix = assemble(x, x, np.kron(1 / table, np.ones((n, n))), False)[2]
    side = len(x)
    v = np.zeros(side * side)
    v[:side] = 1.0
    free = np.arange(side, side * (side - 1))
    rhs = -(matrix @ v)[free]
    v[free] = factor(matrix[free][:, free]).solve(rhs)
    return 1 / (v @ (matrix @ v))


# --- effective resistance of the board, with mesh convergence
board = [[R_LOW, R_HIGH], [R_HIGH, R_LOW]]
meshes = (16, 32, 64)
r_mesh = []
for n_tile in meshes:
    tensor, pot, ke = tiled(board, n_tile)
    r_mesh.append(1 / tensor[0, 0])
r_extrap = r_mesh[2] + (r_mesh[2] - r_mesh[1]) / 3
# conforming elements overestimate conductance; the error is second order
assert r_mesh[0] < r_mesh[1] < r_mesh[2] < R_DUAL
assert (r_mesh[1] - r_mesh[0]) / (r_mesh[2] - r_mesh[1]) > 2.5
assert abs(r_mesh[2] - R_DUAL) < 0.3 and abs(r_extrap - R_DUAL) < 0.05
assert abs(tensor[0, 1]) < 1e-6 * tensor[0, 0]
assert abs(tensor[1, 1] / tensor[0, 0] - 1) < 1e-6

# --- mean field and power share of the low-resistance tiles
n = meshes[-1]
low = np.kron(np.eye(2), np.ones((n, n))).ravel() > 0.5
grid = graded([0.0, 1.0, 2.0], n)
dy = np.tile(np.diff(grid), 2 * n)
p = pot[0]
field_int = 0.5 * (p[:, 2] + p[:, 3] - p[:, 0] - p[:, 1]) * dy
field_low, field_high = field_int[low].sum() / 2, field_int[~low].sum() / 2
power = np.einsum("ep,epq,eq->e", p, ke, p)
share_low = power[low].sum() / power.sum()
assert abs(field_low - 2 / 3) < 3e-3 and abs(field_high - 4 / 3) < 3e-3
assert abs(share_low - 0.5) < 3e-3

# --- corner exponent from the power inside small squares about the corners
q_corner = 4 / pi * np.arctan(np.sqrt(R_LOW / R_HIGH))


def corner_share(cells):
    idx = np.arange(2 * n) % n
    near = (idx < cells) | (idx >= n - cells)
    return power[np.outer(near, near).ravel()].sum() / power.sum()


q_measured = 0.5 * (np.log(corner_share(16) / corner_share(8))
                    / np.log(grid[16] / grid[8]))
assert abs(q_measured - q_corner) < 0.05

# --- square-root law at other contrasts
other = {}
for r_b in (200.0, 900.0):
    other[r_b] = 1 / tiled([[100.0, r_b], [r_b, 100.0]], 40)[0][0, 0]
    assert abs(other[r_b] / np.sqrt(100.0 * r_b) - 1) < 0.01

# --- general duality law on an anisotropic pattern, both sides solved
pattern = np.array([[100, 400, 400, 150], [150, 100, 400, 400],
                    [400, 150, 100, 300], [300, 400, 150, 100]], float)
t_one = tiled(pattern, 24)[0]
t_two = tiled(R_LOW * R_HIGH / pattern, 24)[0]
turn = np.array([[0.0, -1.0], [1.0, 0.0]])
law = t_two @ turn @ t_one @ turn.T * R_LOW * R_HIGH
duality_error = np.abs(law - np.eye(2)).max()
skewness = abs(t_one[0, 1]) / t_one[0, 0]
assert skewness > 0.02 and duality_error < 0.01

# --- equal areas without the board's symmetry: stripes are anisotropic, and
# square islands change when the two resistances are interchanged; mesh error
# leaves the island values about 0.02 ohm low
t_stripe = tiled([[R_LOW], [R_HIGH]], 16)[0]
r_across, r_along = 1 / t_stripe[0, 0], 1 / t_stripe[1, 1]
assert abs(r_across - (R_LOW + R_HIGH) / 2) < 1e-6
assert abs(r_along - 2 / (1 / R_LOW + 1 / R_HIGH)) < 1e-6
half = np.sqrt(0.5) / 2
gi = graded([0.0, 0.5 - half, 0.5 + half, 1.0], 28)
mid = (gi[1:] + gi[:-1]) / 2
inside = np.abs(mid - 0.5) < half
island = np.outer(inside, inside)
r_low_islands = 1 / periodic_solve(
    gi, gi, np.where(island, 1 / R_LOW, 1 / R_HIGH))[0][0, 0]
r_high_islands = 1 / periodic_solve(
    gi, gi, np.where(island, 1 / R_HIGH, 1 / R_LOW))[0][0, 0]
assert r_low_islands > R_DUAL + 2 and r_high_islands < R_DUAL - 2
assert abs(r_low_islands * r_high_islands / R_DUAL**2 - 1) < 0.005

# --- finite squares between electrodes; on this mesh the 3x3 and 5x5 values
# are low by 0.2 to 0.3 ohm
finite = {t: square_sample(t, R_LOW, R_HIGH) for t in range(1, 7)}
finite_swap = {t: square_sample(t, R_HIGH, R_LOW) for t in (3, 5)}
for t in (2, 4, 6):
    assert abs(finite[t] / R_DUAL - 1) < 0.005
for t in (3, 5):
    assert abs(finite[t] * finite_swap[t] / R_DUAL**2 - 1) < 0.01
assert finite[1] < finite[3] < finite[5] < R_DUAL

# --- example: illustrative GaN-channel values; 100 ohm is optimistic, and the
# mean free path and Sharvin formulas assume one occupied subband
tile_um, shift_um, temp, field_v_cm = 50.0, 0.5, 300.0, 10.0
density = np.array([3.5e13, 1.0e13])              # cm^-2, low-R and high-R tile
mobility = 1 / (e * density * np.array([R_LOW, R_HIGH]))       # cm^2/Vs
k_fermi = np.sqrt(2 * pi * density * 1e4)                     # 1/m
mfp_nm = hbar * k_fermi * mobility * 1e-4 / e * 1e9
fermi_ev = pi * hbar**2 * density * 1e4 / (0.2 * m_e) / e
current_ma_mm = field_v_cm / R_DUAL * 100

# --- displaced tile edges: one tile type grows by shift_um on every edge;
# on this mesh both values are low by about 0.2 ohm
d = shift_um / tile_um
gs = graded([0.0, d, 1 - d, 1 + d, 2 - d, 2.0], 24)
mid = (gs[1:] + gs[:-1]) / 2
in_a = (mid < 1 + d) | (mid > 2 - d)
in_b = (mid > 1 - d) | (mid < d)
grown = np.outer(in_a, in_a) | np.outer(in_b, in_b)
r_low_grown = 1 / periodic_solve(
    gs, gs, np.where(grown, 1 / R_LOW, 1 / R_HIGH))[0][0, 0]
r_high_grown = 1 / periodic_solve(
    gs, gs, np.where(grown, 1 / R_HIGH, 1 / R_LOW))[0][0, 0]
assert r_low_grown < R_DUAL < r_high_grown
assert abs(r_low_grown * r_high_grown / R_DUAL**2 - 1) < 0.005

# --- sizes of the other neglected effects
sharvin_ohm_um = h / (2 * e**2) * pi / k_fermi.min() * 1e6
mfp_ratio = mfp_nm.max() * 1e-3 / tile_um
share_mfp = corner_share(10) * (mfp_ratio / grid[10])**(2 * q_corner)
corner_gain = mfp_ratio**(q_corner - 1)
v_sat, contact_ohm_mm, sample_mm, b_stray = 1.5e7, 0.2, 1.0, 0.1
speed_ratio = mobility.max() * field_v_cm * corner_gain / v_sat
power_w_cm2 = field_v_cm**2 / R_DUAL
sub_um, sub_kappa = 400.0, 300.0
heating_k = power_w_cm2 * 1e4 * sub_um * 1e-6 / sub_kappa
temp_hot, mob_power = 425.0, 2.0
r_hot = R_DUAL * (temp_hot / temp)**mob_power

print(f"tile sheet resistances: {R_LOW:.0f} and {R_HIGH:.0f} ohm")
print(f"duality result sqrt(R1 R2): {R_DUAL:.3f} ohm")
for n_tile, r in zip(meshes, r_mesh):
    print(f"field solution, {n_tile} cells per tile side: {r:.3f} ohm")
print(f"shift at last mesh doubling: {r_mesh[2] - r_mesh[1]:.3f} ohm")
print(f"extrapolated field solution: {r_extrap:.3f} ohm")
print(f"mean field in 100-ohm tiles / applied: {field_low:.4f}")
print(f"mean field in 400-ohm tiles / applied: {field_high:.4f}")
print(f"power share of 100-ohm tiles: {share_low:.4f}")
print(f"corner exponent q, formula: {q_corner:.4f}")
print(f"corner exponent q, field solution: {q_measured:.4f}")
for r_b, r in other.items():
    print(f"board 100/{r_b:.0f} ohm: solved {r:.2f} ohm, "
          f"root {np.sqrt(100 * r_b):.2f} ohm")
print(f"anisotropic pattern, off-diagonal/diagonal: {skewness:.3f}")
print(f"anisotropic pattern, duality-law error: {duality_error:.1e}")
print(f"stripes, current across: {r_across:.2f} ohm")
print(f"stripes, current along: {r_along:.2f} ohm")
print(f"100-ohm square islands, half the area: {r_low_islands:.2f} ohm")
print(f"400-ohm square islands, half the area: {r_high_islands:.2f} ohm")
for t, r in finite.items():
    print(f"{t}x{t} tiles, 100-ohm corner tile at origin: {r:.2f} ohm")
for t, r in finite_swap.items():
    print(f"{t}x{t} tiles, 400-ohm corner tile at origin: {r:.2f} ohm")
print(f"tile side: {tile_um:.0f} um; sample side: {sample_mm:.0f} mm")
print(f"densities (rough): {density[0]:.1e}, {density[1]:.1e} cm^-2")
print(f"mobilities: {mobility[0]:.0f}, {mobility[1]:.0f} cm2/Vs")
print(f"mean applied field: {field_v_cm:.0f} V/cm")
print(f"mean sheet current: {current_ma_mm:.2f} mA/mm")
print(f"mean tile fields: {field_low * field_v_cm:.2f}, "
      f"{field_high * field_v_cm:.2f} V/cm")
print(f"mean free paths: {mfp_nm[0]:.0f}, {mfp_nm[1]:.0f} nm")
print(f"longest mean free path / tile side: {mfp_ratio:.4f}")
print(f"Fermi energies (mass 0.2 m_e): {fermi_ev[0]:.3f}, {fermi_ev[1]:.3f} eV")
print(f"smaller Fermi energy / kT at {temp:.0f} K: "
      f"{fermi_ev.min() * e / (k * temp):.1f}")
print(f"Sharvin resistance, low-density side (upper estimate for an interface): {sharvin_ohm_um:.1f} ohm um")
print(f"same, per tile edge: {sharvin_ohm_um / tile_um:.2f} ohm")
print(f"power share in corner squares of half-side one mean free path: {share_mfp:.1e}")
print(f"edge displacement: {shift_um:.1f} um")
print(f"100-ohm tiles grown by it: {r_low_grown:.2f} ohm")
print(f"400-ohm tiles grown by it: {r_high_grown:.2f} ohm")
print(f"two contacts at {contact_ohm_mm:.1f} ohm mm (rough, evenly spread current): "
      f"{2 * contact_ohm_mm / sample_mm:.2f} ohm")
print(f"(mobility*B)^2 at {b_stray:.1f} T: "
      f"{(mobility.max() * 1e-4 * b_stray)**2:.1e}")
print(f"corner field gain at one mean free path (rough): {corner_gain:.0f}")
print(f"corner drift speed / {v_sat:.1e} cm/s (rough): {speed_ratio:.3f}")
print(f"mean power density: {power_w_cm2:.2f} W/cm2")
print(f"heating through {sub_um:.0f} um at {sub_kappa:.0f} W/mK (rough): "
      f"{heating_k:.4f} K")
print(f"at {temp_hot:.0f} K, mobility ~ T^-{mob_power:.0f} (rough): {r_hot:.0f} ohm")
print("success")
```

It prints:

```
tile sheet resistances: 100 and 400 ohm
duality result sqrt(R1 R2): 200.000 ohm
field solution, 16 cells per tile side: 199.497 ohm
field solution, 32 cells per tile side: 199.874 ohm
field solution, 64 cells per tile side: 199.969 ohm
shift at last mesh doubling: 0.094 ohm
extrapolated field solution: 200.000 ohm
mean field in 100-ohm tiles / applied: 0.6669
mean field in 400-ohm tiles / applied: 1.3331
power share of 100-ohm tiles: 0.5002
corner exponent q, formula: 0.5903
corner exponent q, field solution: 0.5913
board 100/200 ohm: solved 141.41 ohm, root 141.42 ohm
board 100/900 ohm: solved 299.62 ohm, root 300.00 ohm
anisotropic pattern, off-diagonal/diagonal: 0.097
anisotropic pattern, duality-law error: 5.6e-04
stripes, current across: 250.00 ohm
stripes, current along: 160.00 ohm
100-ohm square islands, half the area: 213.85 ohm
400-ohm square islands, half the area: 187.01 ohm
1x1 tiles, 100-ohm corner tile at origin: 100.00 ohm
2x2 tiles, 100-ohm corner tile at origin: 199.84 ohm
3x3 tiles, 100-ohm corner tile at origin: 188.19 ohm
4x4 tiles, 100-ohm corner tile at origin: 199.78 ohm
5x5 tiles, 100-ohm corner tile at origin: 195.71 ohm
6x6 tiles, 100-ohm corner tile at origin: 199.75 ohm
3x3 tiles, 400-ohm corner tile at origin: 212.13 ohm
5x5 tiles, 400-ohm corner tile at origin: 203.89 ohm
tile side: 50 um; sample side: 1 mm
densities (rough): 3.5e+13, 1.0e+13 cm^-2
mobilities: 1783, 1560 cm2/Vs
mean applied field: 10 V/cm
mean sheet current: 5.00 mA/mm
mean tile fields: 6.67, 13.33 V/cm
mean free paths: 174, 81 nm
longest mean free path / tile side: 0.0035
Fermi energies (mass 0.2 m_e): 0.419, 0.120 eV
smaller Fermi energy / kT at 300 K: 4.6
Sharvin resistance, low-density side (upper estimate for an interface): 51.2 ohm um
same, per tile edge: 1.02 ohm
power share in corner squares of half-side one mean free path: 1.9e-03
edge displacement: 0.5 um
100-ohm tiles grown by it: 191.81 ohm
400-ohm tiles grown by it: 208.17 ohm
two contacts at 0.2 ohm mm (rough, evenly spread current): 0.40 ohm
(mobility*B)^2 at 0.1 T: 3.2e-04
corner field gain at one mean free path (rough): 10
corner drift speed / 1.5e+07 cm/s (rough): 0.012
mean power density: 0.50 W/cm2
heating through 400 um at 300 W/mK (rough): 0.0067 K
at 425 K, mobility ~ T^-2 (rough): 401 ohm
success
```
